**Rayleigh-Ritz, min-max and quadratic eigenvalue error for Hu = εSu**

For Hermitian H and positive definite S, the quotient R(ψ) = ⟨ψ,Hψ⟩/⟨ψ,Sψ⟩ has minimum ε₁, the levels ε_k obey the min-max and max-min principles, and R(u_k+δ) − ε_k = ⟨δ,(H−ε_kS)δ⟩/⟨ψ,Sψ⟩ for ψ = u_k+δ. The model is a periodic one-dimensional cell with 41 plane waves, a Gaussian well and one Gaussian projector β, with H = T + V + D|β⟩⟨β| and S = 1 + q|β⟩⟨β|, in Hartree units. The program asserts the closed form of S^(−1/2), the weighted-mean and error identities, the gradient against finite differences, direct BFGS minimisation for k = 1 and 2 against diagonalisation, min-max and max-min inequalities on perturbed subspaces, and the bounds, interlacing and monotonic fall of Ritz values. It also asserts the Gaussian trial energy by closed form, quadrature and matrices, the sin²θ law and its bounds (θ being the S-angle to the eigenspace, including a degenerate case), and the Temple bound. The output shows ε₁ = −1.275802 Ha and a trial vector with sinθ = 0.0331 whose error is 2.24×10⁻³ Ha, falling a hundredfold for each tenfold fall of sinθ. Three failures are asserted as well: R diverges for indefinite S, the quotient without S changes linearly when u₁ is displaced along the part of β S-orthogonal to it, and in a self-consistent toy model, for the same kind of displacement (which changes |⟨β,ψ⟩|² in first order), the energy error has log-log slope within 0.01 of 2 while the eigenvalue estimate has slope within 0.02 of 1 (the output shows 2.000 and 1.002).

## Program and output

```python
# Generalized eigenproblem H u_j = eps_j S u_j, H Hermitian, S positive definite
# (ultrasoft form S = 1 + q|beta><beta|, H = T + V + D|beta><beta|), Hartree units.
# R(psi) = <psi,H psi>/<psi,S psi>. Under test: min R = eps_1; min-max and max-min;
# Ritz values bound, interlace and fall as the subspace grows;
# R(u_k+delta)-eps_k = <delta,(H-eps_k S)delta>/<psi,S psi> (quadratic error);
# angle form and bounds, gradient, Temple bound; failures for indefinite S,
# for the quotient without S, and for a self-consistent eigenvalue.
# Model: 1D cell L, plane waves G=2 pi n/L, Gaussian well (V0,a) and projector (b) at tau.
import numpy as np
from scipy.linalg import eigh, null_space, cholesky, solve_triangular
from scipy.optimize import minimize, brentq
from scipy.integrate import quad
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
L, tau, nmax, V0, a, b, D, q, sigma, g = 10.0, 1.0, 20, 2.0, 1.0, 0.5, -0.5, 0.5, 1.0, 0.2
n = np.arange(-nmax, nmax + 1); G = 2*np.pi*n/L; N = len(n); I = np.eye(N)
def gauss_coeffs(s):
    return (np.pi*s*s)**-0.25*s*np.sqrt(2*np.pi/L)*np.exp(-s*s*G*G/2 - 1j*G*tau)
def crandn(*shape): return rng.normal(size=shape) + 1j*rng.normal(size=shape)
def form(x, A, y): return np.vdot(x, A @ y)
dG = G[:, None] - G[None, :]
beta = gauss_coeffs(b); B = np.outer(beta, beta.conj()); nb = np.vdot(beta, beta).real
H = np.diag(G*G/2) - V0*a*np.sqrt(2*np.pi)/L*np.exp(-a*a*dG**2/2 - 1j*dG*tau) + D*B
S = I + q*B
def R(x, A=H, M=S): return form(x, A, x).real/form(x, M, x).real
def ritz(X): return eigh(X.conj().T @ H @ X, X.conj().T @ S @ X)
def slope(f, t): return np.log10(abs(f(t)/f(t/10)))
def s_orth(x, u):
    w = x - u*form(u, S, x)
    return w/np.sqrt(form(w, S, w).real)
def fix_phase(u):
    z = np.vdot(beta, u)
    return u*abs(z)/z
print(f"L = {L} bohr, tau = {tau} bohr, |n| <= {nmax}, N = {N}")
print(f"V0 = {V0} Ha, a = {a} bohr, b = {b} bohr, sigma = {sigma} bohr")
print(f"D = {D} Ha, q = {q}, g = {g} Ha, 1 Ha = {EV:.6f} eV")

# spectrum of S, closed-form S^(-1/2), S-orthonormal eigenbasis
sv = np.linalg.eigvalsh(S)
assert abs(sv[-1] - (1 + q*nb)) < 1e-12 and np.allclose(sv[:-1], 1, atol=1e-12)
eps, U = eigh(H, S); U[:, 0] = fix_phase(U[:, 0]); u1 = U[:, 0]
Sih = I + ((1 + q*nb)**-0.5 - 1)*B/nb
assert np.allclose(Sih @ S @ Sih, I, atol=1e-12)
e_sym, W = np.linalg.eigh(Sih @ H @ Sih); Us = Sih @ W
assert np.allclose(e_sym, eps, atol=1e-10)
assert np.allclose(Us.conj().T @ S @ Us, I, atol=1e-11)
assert np.allclose(H @ Us, S @ Us*e_sym, atol=1e-10)
print(f"<beta,beta> = {nb:.10f}; eigenvalues of S: {sv[0]:.6f} and {sv[-1]:.6f}")
print(f"eps_1,2,3 = {eps[0]:.8f} {eps[1]:.8f} {eps[2]:.8f} Ha; eps_N = {eps[-1]:.4f} Ha")
print(f"eps_1 = {eps[0]*EV:.5f} eV; eps_2 - eps_1 = {eps[1]-eps[0]:.8f} Ha")

# weighted mean, exact error identity, norm equivalence, gradient
P = 1/np.sqrt(1 + G*G/2)
for _ in range(20):
    x = P*crandn(N); wts = abs(U.conj().T @ S @ x)**2
    assert abs(R(x) - wts @ eps/wts.sum()) < 1e-10 and eps[0] <= R(x) <= eps[-1]
    x2 = np.vdot(x, x).real
    assert x2 <= form(x, S, x).real <= (1 + q*nb)*x2
    for k in range(3):
        d = 0.1*P*crandn(N); y = U[:, k] + d
        rhs = form(d, H - eps[k]*S, d).real/form(y, S, y).real
        assert abs(R(y) - eps[k] - rhs) < 1e-11
    d = P*crandn(N); h = 1e-5
    fd = (R(x + h*d) - R(x - h*d))/(2*h)
    grad = 2*np.vdot(d, (H - R(x)*S) @ x).real/form(x, S, x).real
    assert abs(fd - grad) < 1e-6*(1 + abs(grad))

# direct minimisation over k-dimensional subspaces of the largest value of R
def top_value(v, k):
    X = P[:, None]*(v[:N*k] + 1j*v[N*k:]).reshape(N, k)
    lam, Y = ritz(X); y = Y[:, -1]
    gr = 2*np.outer(P*((H - lam[-1]*S) @ (X @ y)), y.conj()).ravel()
    return lam[-1], np.concatenate([gr.real, gr.imag])
def minimise_top(Z):
    v0 = np.concatenate([Z.real.ravel(), Z.imag.ravel()])
    r = minimize(top_value, v0, args=(Z.shape[1],), jac=True, method='BFGS',
                 options={'gtol': 1e-8, 'maxiter': 3000})
    return top_value(v0, Z.shape[1])[0], r.fun
s1, m1 = minimise_top(crandn(N, 1)/np.sqrt(N))
Xc = I[:, abs(n) <= 2]
s2, m2 = minimise_top((Xc @ ritz(Xc)[1][:, :2])/P[:, None] + 0.02*crandn(N, 2))
assert abs(m1 - eps[0]) < 1e-8 and abs(m2 - eps[1]) < 1e-8
print(f"direct min of R: start {s1:.4f} Ha, end {m1:.8f} Ha")
print(f"direct min-max, k=2: start {s2:.4f} Ha, end {m2:.8f} Ha")

# min-max and max-min on subspaces close to the optimal ones, with witness vector
for k in range(1, 6):
    for _ in range(20):
        X = U[:, :k] + 0.01*P[:, None]*crandn(N, k); top = ritz(X)[0][-1]
        y = null_space(U[:, :k-1].conj().T @ S @ X)[:, 0] if k > 1 else np.ones(1)
        assert eps[k-1] - 1e-11 <= R(X @ y) <= top + 1e-11
        assert R(X @ crandn(k)) <= top + 1e-11
        Xw = U[:, k-1:] + 0.01*P[:, None]*crandn(N, N-k+1)
        assert ritz(Xw)[0][0] <= eps[k-1] + 1e-10
    assert abs(ritz(U[:, :k] @ crandn(k, k))[0][-1] - eps[k-1]) < 1e-8
    assert abs(ritz(U[:, k-1:])[0][0] - eps[k-1]) < 1e-10

# Ritz values in nested plane-wave subspaces and interlacing
prev = None
for cut in (1, 2, 3, 4, 6):
    lam = ritz(I[:, abs(n) <= cut])[0]; m = len(lam)
    assert np.all(lam >= eps[:m] - 1e-11) and np.all(lam <= eps[N-m:] + 1e-11)
    if prev is not None: assert np.all(lam[:len(prev)] <= prev + 1e-11)
    prev = lam
    print(f"Ritz |n|<={cut} (m={m}): {lam[0]:.6f} {lam[1]:.6f} {lam[2]:.6f} Ha")
for drop in (0, 1, -2):
    lam = ritz(I[:, n != drop])[0]
    assert np.all(lam >= eps[:-1] - 1e-10) and np.all(lam <= eps[1:] + 1e-10)

# Gaussian trial function: closed form, quadrature, matrices
Tc, Vc, o2 = 1/(4*sigma**2), -V0/np.sqrt(1 + sigma**2/(2*a*a)), 2*b*sigma/(b*b + sigma**2)
Rc = (Tc + Vc + D*o2)/(1 + q*o2)
gx = lambda x, s: (np.pi*s*s)**-0.25*np.exp(-x*x/(2*s*s))
integ = lambda f: quad(f, -12, 12, epsabs=1e-13, epsrel=1e-13, limit=200)[0]
Tq = integ(lambda x: 0.5*(x/sigma**2*gx(x, sigma))**2)
Vq = integ(lambda x: -V0*np.exp(-x*x/(2*a*a))*gx(x, sigma)**2)
oq = integ(lambda x: gx(x, b)*gx(x, sigma))**2
psi = gauss_coeffs(sigma); rho = R(psi)
assert max(abs(Tq - Tc), abs(Vq - Vc), abs(oq - o2)) < 1e-10 and abs(rho - Rc) < 1e-9
print(f"trial: T = {Tc:.6f} Ha, V = {Vc:.6f} Ha, |<beta,psi>|^2 = {o2:.6f}")
print(f"trial: numerator {Tc+Vc+D*o2:.6f} Ha, denominator {1+q*o2:.6f}")
print(f"trial: R = {Rc:.8f} Ha = {Rc*EV:.5f} eV")
psi = psi/np.sqrt(form(psi, S, psi).real); c = U.conj().T @ S @ psi
sin2 = 1 - abs(c[0])**2; w = s_orth(psi, u1); err = rho - eps[0]; Kw = R(w) - eps[0]
assert abs(err - sin2*Kw) < 1e-11
assert (eps[1] - eps[0])*sin2 <= err <= (eps[-1] - eps[0])*sin2
print(f"trial: sin theta = {np.sqrt(sin2):.6f}, sin^2 theta = {sin2:.6e}")
print(f"trial: R(w) = {R(w):.6f} Ha, R(w) - eps_1 = {Kw:.6f} Ha")
print(f"trial: R - eps_1 = {err:.6e} Ha = {err*EV:.5f} eV")
print(f"bounds: {(eps[1]-eps[0])*sin2:.6e} Ha and {(eps[-1]-eps[0])*sin2:.6e} Ha")
res = (H - rho*S) @ psi; r2 = np.vdot(res, np.linalg.solve(S, res)).real
assert abs(r2 - abs(c)**2 @ (eps - rho)**2) < 1e-11 and err <= r2/(eps[1] - rho)
for _ in range(50):
    y = u1 + 0.02*crandn(2)[0]*U[:, 1] + 0.003*P*crandn(N)
    y = y/np.sqrt(form(y, S, y).real); ry = (H - R(y)*S) @ y
    assert R(y) - eps[0] <= np.vdot(ry, np.linalg.solve(S, ry)).real/(eps[1] - R(y))
print(f"Temple: <r,S^-1 r> = {r2:.6e} Ha^2, eps_2 - R = {eps[1]-rho:.6f} Ha")
print(f"Temple: bound {r2/(eps[1]-rho):.6e} Ha, eps_1 >= {rho-r2/(eps[1]-rho):.6f} Ha")
err_angle = lambda s: R(np.sqrt(1 - s*s)*u1 + s*w) - eps[0]
for s in (0.1, 0.01, 0.001):
    assert abs(err_angle(s)/(s*s*Kw) - 1) < 1e-6
    print(f"sin theta = {s}: R - eps_1 = {err_angle(s):.6e} Ha")

# excited state: either sign, still quadratic
low, high = R(U[:, 1] + 0.1*u1) - eps[1], R(U[:, 1] + 0.1*U[:, 2]) - eps[1]
dgen = P*crandn(N)
assert low < 0 < high and abs(slope(lambda t: R(U[:, 1] + t*dgen) - eps[1], 1e-3) - 2) < 0.01
print(f"R(u2+0.1 u1) - eps_2 = {low:.6e} Ha; R(u2+0.1 u3) - eps_2 = {high:.6e} Ha")

# degenerate lowest level with a full random S and prescribed spectrum
A = crandn(6, 6); Sd = A @ A.conj().T + np.eye(6); Lc = cholesky(Sd, lower=True)
Ud = solve_triangular(Lc.conj().T, np.linalg.qr(crandn(6, 6))[0])
Hd = Sd @ Ud @ np.diag([-1, -1, 0, 0.5, 1, 2]) @ Ud.conj().T @ Sd
for _ in range(50):
    y = Ud[:, :2] @ crandn(2) + 0.05*crandn(6); y = y/np.sqrt(form(y, Sd, y).real)
    sd = 1 - np.sum(abs(Ud[:, :2].conj().T @ Sd @ y)**2)
    assert sd - 1e-11 <= R(y, Hd, Sd) + 1 <= 3*sd + 1e-11

# indefinite overlap
qbad = -2.0; Sbad = I + qbad*B
phi = U[:, 1] - beta*np.vdot(beta, U[:, 1])/nb; phi = phi/np.linalg.norm(phi)
smin = np.linalg.eigvalsh(Sbad)[0]
Rm, Rp = R(beta + 0.999*phi, H, Sbad), R(beta + 1.001*phi, H, Sbad)
assert abs(smin - (1 + qbad*nb)) < 1e-12 and Rm*Rp < 0 and min(abs(Rm), abs(Rp)) > 100
assert abs(R(beta + 1.0001*phi, H, Sbad)/Rp - 10) < 0.1
print(f"q = {qbad}: lowest eigenvalue of S = {smin:.6f}")
print(f"R(beta + s phi): s = 0.999 gives {Rm:.1f} Ha, s = 1.001 gives {Rp:.1f} Ha")

# quotient without S versus quotient with S along the same direction
wb = s_orth(beta, u1); R0 = R(u1, H, I)
sl0 = slope(lambda t: R(u1 + t*wb, H, I) - R0, 1e-4)
slS = slope(lambda t: R(u1 + t*wb) - eps[0], 1e-3)
assert R0 < eps[0] - 0.1 and abs(sl0 - 1) < 0.01 and abs(slS - 2) < 0.01
print(f"<u1,H u1>/<u1,u1> = {R0:.6f} Ha, <u1,u1> = {np.vdot(u1,u1).real:.6f}")
print(f"log-log slope of the change: without S {sl0:.3f}, with S {slS:.3f}")

# self-consistent toy: E = <H> + g p^2/2, H[psi] = H + g p B, p = |<beta,psi>|^2
ground = lambda p: fix_phase(eigh(H + g*p*B, S)[1][:, 0])
occ = lambda x: form(x, B, x).real/form(x, S, x).real
p0 = brentq(lambda p: p - occ(ground(p)), 0, 1, xtol=1e-15, rtol=1e-14)
us = ground(p0); ws = s_orth(beta, us)
E = lambda x: R(x) + g*occ(x)**2/2
mu = lambda x: R(x, H + g*occ(x)*B)
slE = slope(lambda t: E(us + t*ws) - E(us), 1e-3)
slM = slope(lambda t: mu(us + t*ws) - mu(us), 1e-4)
dp = 2*form(ws, B, us).real; dmu = (mu(us + 1e-4*ws) - mu(us - 1e-4*ws))/2e-4
assert abs(mu(us) - eigh(H + g*p0*B, S)[0][0]) < 1e-11
assert abs(slE - 2) < 0.01 and abs(slM - 1) < 0.02 and abs(dmu - g*p0*dp) < 1e-6
print(f"SCF toy: p = {p0:.6f}, E = {E(us):.8f} Ha, mu = {mu(us):.8f} Ha")
print(f"SCF toy: dp/dt = {dp:.6f}, g p dp/dt = {g*p0*dp:.6f} Ha, dmu/dt = {dmu:.6f} Ha")
for t in (0.01, 0.001):
    print(f"SCF toy t = {t}: dE = {E(us+t*ws)-E(us):.4e} Ha, dmu = {mu(us+t*ws)-mu(us):.4e} Ha")
print(f"SCF toy log-log slopes: E {slE:.3f}, mu {slM:.3f}")
print("all good")
```

Printed output:

```
L = 10.0 bohr, tau = 1.0 bohr, |n| <= 20, N = 41
V0 = 2.0 Ha, a = 1.0 bohr, b = 0.5 bohr, sigma = 1.0 bohr
D = -0.5 Ha, q = 0.5, g = 0.2 Ha, 1 Ha = 27.211386 eV
<beta,beta> = 1.0000000000; eigenvalues of S: 1.000000 and 1.500000
eps_1,2,3 = -1.27580212 -0.39062213 0.00119806 Ha; eps_N = 78.4805 Ha
eps_1 = -34.71634 eV; eps_2 - eps_1 = 0.88517999 Ha
direct min of R: start 4.1998 Ha, end -1.27580212 Ha
direct min-max, k=2: start -0.2344 Ha, end -0.39062213 Ha
Ritz |n|<=1 (m=3): -1.079229 -0.076311 0.061906 Ha
Ritz |n|<=2 (m=5): -1.233287 -0.262783 0.034003 Ha
Ritz |n|<=3 (m=7): -1.268669 -0.356191 0.013428 Ha
Ritz |n|<=4 (m=9): -1.274938 -0.384162 0.004131 Ha
Ritz |n|<=6 (m=13): -1.275799 -0.390524 0.001264 Ha
trial: T = 0.250000 Ha, V = -1.632993 Ha, |<beta,psi>|^2 = 0.800000
trial: numerator -1.782993 Ha, denominator 1.400000
trial: R = -1.27356654 Ha = -34.65551 eV
trial: sin theta = 0.033075, sin^2 theta = 1.093958e-03
trial: R(w) = 0.767762 Ha, R(w) - eps_1 = 2.043564 Ha
trial: R - eps_1 = 2.235573e-03 Ha = 0.06083 eV
bounds: 9.683496e-04 Ha and 8.725000e-02 Ha
Temple: <r,S^-1 r> = 5.835437e-03 Ha^2, eps_2 - R = 0.882944 Ha
Temple: bound 6.609065e-03 Ha, eps_1 >= -1.280176 Ha
sin theta = 0.1: R - eps_1 = 2.043564e-02 Ha
sin theta = 0.01: R - eps_1 = 2.043564e-04 Ha
sin theta = 0.001: R - eps_1 = 2.043564e-06 Ha
R(u2+0.1 u1) - eps_2 = -8.764158e-03 Ha; R(u2+0.1 u3) - eps_2 = 3.879408e-03 Ha
q = -2.0: lowest eigenvalue of S = -1.000000
R(beta + s phi): s = 0.999 gives 888.2 Ha, s = 1.001 gives -888.1 Ha
<u1,H u1>/<u1,u1> = -1.784814 Ha, <u1,u1> = 0.714810
log-log slope of the change: without S 1.000, with S 2.000
SCF toy: p = 0.563656, E = -1.24364603 Ha, mu = -1.21187526 Ha
SCF toy: dp/dt = 0.481924, g p dp/dt = 0.054328 Ha, dmu/dt = 0.054328 Ha
SCF toy t = 0.01: dE = 2.3736e-04 Ha, dmu = 7.7767e-04 Ha
SCF toy t = 0.001: dE = 2.3743e-06 Ha, dmu = 5.6673e-05 Ha
SCF toy log-log slopes: E 2.000, mu 1.002
all good
```
